**Healing of normal and tangential polarisation in a soft-mode film**

The program tests the healing lengths $\xi_t=\sqrt{g/\alpha}$ for tangential and $\xi_n=\sqrt{g/(\alpha+1/\epsilon_b)}$ for normal polarisation. Here $\alpha$ is the soft-mode stiffness, $g$ the gradient coefficient and $\epsilon_b$ the absolute background permittivity. It solves the film profiles with fields summed over bound-charge sheets and asserts that their decay lengths agree with the formulas at 80, 300 and 400 K, with shorted electrodes, and under strong bias. It also asserts the longitudinal-to-transverse frequency ratio, the partial-suppression law, the film permittivities, the layer-model decay and the dipole-plane field difference. For rough SrTiO$_3$-like parameters at 300 K, the output gives $\xi_t=0.517$ nm and $\xi_n=0.066$ nm. In the layer model, 48% of the tangential but 2.7% of the normal polarisation is missing one cell from a clamped plane. The normal film permittivity nevertheless falls from a bulk value of 307 to 203 in the continuum. The layer model gives 118, but mainly because it assigns half a cell of unpolarised thickness to each clamped plane. This half cell makes up 0.195 nm of the 0.206 nm that enters the series loss at each surface, and the healing tail only 0.011 nm.

## Check in Python

```python
"""
Result under test: in a laterally uniform insulating film with a soft polar mode,
a surface deficit of polarisation P decays as exp(-z/xi), where
    tangential P: xi_t = sqrt(g/alpha)
    normal P:     xi_n = sqrt(g/(alpha + 1/eps_b)).
alpha: soft-mode stiffness (m/F); g: gradient coefficient (J m^3/C^2);
beta: quartic coefficient (J m^5/C^4); eps_b: background permittivity (F/m);
eps_s = eps_b + 1/alpha: static permittivity (F/m); z: depth below the surface.
The profiles are solved with the field summed explicitly over bound-charge sheets.
Material parameters are rough SrTiO3-like values. SI units inside, nm when printed.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0, e as qe, k as kB
from scipy.optimize import brentq

nm = 1e-9
MVcm = 1e8                       # V/m in one MV/cm
g, beta = 1e-10, 8e9
eps_b = 5 * eps0
curie_constant, curie_temperature = 8e4, 35.0
cell = 0.39 * nm
n_cells = 40
L = n_cells * cell
mean_field = 0.1 * MVcm
k_oxide = 3.9


def soft_stiffness(T):
    return (T - curie_temperature) / (eps0 * curie_constant)


def xi_tangential(alpha):
    return np.sqrt(g / alpha)


def xi_normal(alpha, background=eps_b, gradient=g):
    return np.sqrt(gradient / (alpha + 1 / background))


def sheet_field_matrix(n, h):
    """Field at cell centres from bound-charge sheets on all cell faces."""
    centres = (np.arange(n) + 0.5) * h
    faces = np.arange(n + 1) * h
    field_of_sheet = np.sign(centres[:, None] - faces) / (2 * eps_b)
    charge_of_P = np.eye(n + 1, n, -1) - np.eye(n + 1, n)
    return field_of_sheet @ charge_of_P


def stiffness(alpha, n, h, ghost=-1.0, field=None):
    """Matrix of alpha*P - g*P'' - E_bound; ghost = outside value / end value."""
    diagonal = np.full(n, 2.0)
    diagonal[0] -= ghost
    diagonal[-1] -= ghost
    K = np.diag(diagonal) - np.eye(n, k=1) - np.eye(n, k=-1)
    K = K * g / h**2 + alpha * np.eye(n)
    return K if field is None else K - field


def tail_length(z, P, bulk, surface=0.0, low=0.03, high=0.3):
    """Decay length from the logarithmic slope of the deficit."""
    deficit = np.abs((P - bulk) / (surface - bulk))
    use = (deficit > low) & (deficit < high) & (z < L / 2)
    return -1 / np.polyfit(z[use], np.log(deficit[use]), 1)[0]


def close(x, y, tolerance):
    return abs(x / y - 1) < tolerance


n = 1600
h = L / n
z = (np.arange(n) + 0.5) * h
F = sheet_field_matrix(n, h)
ones = np.ones(n)

# The Coulomb field of a normal profile is local: E_bound = -P/eps_b.
assert np.allclose(F * eps_b, -np.eye(n), atol=1e-9)

# Healing lengths from solved profiles at three temperatures.
print("Rough SrTiO3-like film: L = %.1f nm, cell = %.2f nm" % (L / nm, cell / nm))
print("g = %.1e J m^3/C^2, beta = %.1e J m^5/C^4" % (g, beta))
print("background permittivity = %.1f (relative)" % (eps_b / eps0))
print("Curie constant = %.0f K, Curie temperature = %.0f K"
      % (curie_constant, curie_temperature))
for T in (80.0, 300.0, 400.0):
    al = soft_stiffness(T)
    Pt = np.linalg.solve(stiffness(al, n, h), mean_field * ones)
    Pn = np.linalg.solve(stiffness(al, n, h, field=F), ones / eps_b)
    found_t = tail_length(z, Pt, mean_field / al)
    found_n = tail_length(z, Pn, Pn[n // 2])
    assert close(found_t, xi_tangential(al), 0.02)
    assert close(found_n, xi_normal(al), 0.01)
    print("T = %.0f K: eps_s = %.0f, xi_t = %.3f nm, xi_n = %.4f nm"
          % (T, (eps_b + 1 / al) / eps0, xi_tangential(al) / nm,
             xi_normal(al) / nm))
    print("   from solved profiles: xi_t = %.3f nm, xi_n = %.4f nm"
          % (found_t / nm, found_n / nm))

# Main example at 300 K.
T = 300.0
alpha = soft_stiffness(T)
eps_s = eps_b + 1 / alpha
xt, xn = xi_tangential(alpha), xi_normal(alpha)
Kt = stiffness(alpha, n, h)
Kn = stiffness(alpha, n, h, field=F)
Pt = np.linalg.solve(Kt, mean_field * ones)
P_per_D = np.linalg.solve(Kn, ones / eps_b)
field_per_D = F @ P_per_D + 1 / eps_b
D = mean_field / field_per_D.mean()
Pn = D * P_per_D
print("300 K: alpha = %.3e m/F, 1/eps_b = %.3e m/F" % (alpha, 1 / eps_b))
print("300 K: length ratio xi_t/xi_n = %.2f" % (xt / xn))
print("mean field = %.2f MV/cm, film voltage = %.3f V"
      % (mean_field / MVcm, mean_field * L))
print("mid-film P: tangential %.2f, normal %.2f uC/cm2"
      % (Pt[n // 2] * 100, Pn[n // 2] * 100))

# Shorted electrodes: a surface value imposed on one side still heals over xi_n.
surface_P = 0.01
drive = np.zeros(n)
drive[0] = 2 * g * surface_P / h**2
forced = np.linalg.solve(Kn, drive)
D_short = -(F @ forced).mean() / field_per_D.mean()
P_short = forced + D_short * P_per_D
xi_short = tail_length(z, P_short, P_short[n // 2], surface_P)
assert close(xi_short, xn, 0.01)
print("shorted film, one surface polarised: xi_n = %.4f nm" % (xi_short / nm))

# Lowest mode frequencies with free surfaces: longitudinal over transverse.
m = 300
hm = L / m
low_t = np.linalg.eigvalsh(stiffness(alpha, m, hm, 1.0))[0]
low_n = np.linalg.eigvalsh(
    stiffness(alpha, m, hm, 1.0, sheet_field_matrix(m, hm)))[0]
frequency_ratio = np.sqrt(low_n / low_t)
assert close(frequency_ratio, np.sqrt(eps_s / eps_b), 1e-4)
assert close(frequency_ratio, xt / xn, 1e-4)
print("omega_LO/omega_TO from film modes = %.2f" % frequency_ratio)

# Partial suppression with extrapolation length lam: P(0) = lam * P'(0).
lam = 0.4 * nm
ghost = (lam / h - 0.5) / (lam / h + 0.5)
Rt = np.linalg.solve(stiffness(alpha, n, h, ghost), ones)
Rn = np.linalg.solve(stiffness(alpha, n, h, ghost, F), ones)
surface_t = Rt[0] * (1 + ghost) / 2 / Rt[n // 2]
surface_n = Rn[0] * (1 + ghost) / 2 / Rn[n // 2]
assert close(surface_t, lam / (lam + xt), 0.01)
assert close(surface_n, lam / (lam + xn), 0.01)
print("extrapolation length %.1f nm: P(0)/P_bulk tangential %.3f, normal %.3f"
      % (lam / nm, surface_t, surface_n))

# Permittivity: normal layers in series, tangential layers in parallel.
eff_n = D / mean_field
excess = 2 * xn * np.tanh(L / (2 * xn)) * (1 / eps_b - 1 / eps_s)
assert close(eff_n, L / (L / eps_s + excess), 0.01)
eff_t = eps_b + Pt.mean() / mean_field
assert close(eff_t, eps_b + (eps_s - eps_b)
             * (1 - 2 * xt / L * np.tanh(L / (2 * xt))), 0.01)
print("continuum film permittivity: normal %.0f, tangential %.0f (bulk %.0f)"
      % (eff_n / eps0, eff_t / eps0, eps_s / eps0))
print("equivalent oxide thickness: bulk value %.3f nm, continuum film %.3f nm"
      % (k_oxide * L * eps0 / eps_s / nm, k_oxide * L * eps0 / eff_n / nm))

# Point-dipole planes on a square lattice (spacing 1, field in p/(4 pi eps0 a^3)).
R = 300
gx, gy = np.meshgrid(np.arange(-R, R + 1), np.arange(-R, R + 1))
rho2 = (gx**2 + gy**2).astype(float)


def plane_sums(height):
    keep = (rho2 <= R**2) & (rho2 + height**2 > 0)
    r2 = rho2[keep] + height**2
    x2 = gx[keep].astype(float)**2
    far = np.pi * R**2 / (R**2 + height**2)**1.5   # continuum beyond radius R
    normal = np.sum((3 * height**2 - r2) / r2**2.5) - 2 * far
    tangential = np.sum((3 * x2 - r2) / r2**2.5) + far
    return normal, tangential


own, nearest, second = [plane_sums(d) for d in (0, 1, 2)]
own_gap = own[0] - own[1]
full_gap = own_gap + 2 * (nearest[0] - nearest[1]) + 2 * (second[0] - second[1])
assert close(full_gap, -4 * np.pi, 2e-3)
assert abs(nearest[0]) < 0.05 * abs(own[0])
print("dipole-plane field, own plane: normal %.3f, tangential %.3f p/(4pi eps0 a^3)"
      % own)
print("dipole-plane field, next plane: normal %.3f, tangential %.3f (same unit)"
      % nearest)
print("normal minus tangential, all planes = %.3f; own-plane share = %.3f"
      % (full_gap, own_gap / full_gap))

# Atomic layers with clamped end planes.
m = n_cells - 1
Fl = sheet_field_matrix(m, cell)
Lt = np.linalg.solve(stiffness(alpha, m, cell, 0.0), np.ones(m)) * alpha
Ln_per_D = np.linalg.solve(stiffness(alpha, m, cell, 0.0, Fl), np.ones(m) / eps_b)
Ln = Ln_per_D / Ln_per_D[m // 2]
layer_lengths = []
for profile, xi in ((Lt, xt), (Ln, xn)):
    ratio = (1 - profile[1]) / (1 - profile[0])
    length = -cell / np.log(ratio)
    assert close(length, cell / np.arccosh(1 + cell**2 / (2 * xi**2)), 1e-4)
    layer_lengths.append(length)
voltage_per_D = cell * np.sum(Fl @ Ln_per_D + 1 / eps_b) + cell / eps_b
eff_layers = L / voltage_per_D
layer_excess = cell / 2 / np.tanh(cell / (2 * layer_lengths[1]))
assert close(L / eff_layers,
             L / eps_s + 2 * layer_excess * (1 / eps_b - 1 / eps_s), 1e-4)
print("layer model decay length: tangential %.3f nm, normal %.3f nm"
      % (layer_lengths[0] / nm, layer_lengths[1] / nm))
for j in (0, 1, 2):
    print("deficit %d cell(s) from clamped plane: tangential %.2f %%, normal %.4f %%"
          % (j + 1, 100 * (1 - Lt[j]), 100 * (1 - Ln[j])))
print("layer model: length replacing xi_n in series loss = %.3f nm"
      % (layer_excess / nm))
print("layer model: normal permittivity %.0f, oxide thickness %.3f nm"
      % (eff_layers / eps0, k_oxide * L * eps0 / eff_layers / nm))

# Nonlinear stiffening about the biased bulk state.
for E in (0.1 * MVcm, 1.0 * MVcm):
    Pb = brentq(lambda p: alpha * p + beta * p**3 - E, 0, 1)
    biased = alpha + 3 * beta * Pb**2
    print("bulk field %.1f MV/cm: P = %.2f uC/cm2, xi_t = %.3f nm, xi_n = %.4f nm"
          % (E / MVcm, Pb * 100, xi_tangential(biased) / nm, xi_normal(biased) / nm))
# Profiles at the larger field, solved by Newton iteration.
for K, source, expected in ((Kt, E, xi_tangential(biased)),
                            (Kn, (Pb + eps_b * E) / eps_b, xi_normal(biased))):
    P = Pb * ones
    for iteration in range(30):
        residual = K @ P + beta * P**3 - source
        step = np.linalg.solve(K + np.diag(3 * beta * P**2), residual)
        P = P - step
        if np.max(np.abs(step)) < 1e-10 * Pb:
            break
    assert np.max(np.abs(step)) < 1e-8 * Pb
    assert close(tail_length(z, P, P[n // 2], low=1e-4, high=1e-2), expected, 0.02)

# Other neglected effects, sized for the 300 K example.
print("gradient ratio g_normal/g_tangential needed for equal lengths = %.0f"
      % (eps_s / eps_b))
print("xi_n with g_normal five times larger = %.3f nm"
      % (xi_normal(alpha, gradient=5 * g) / nm))
print("xi_n with background permittivity 10 = %.3f nm"
      % (xi_normal(alpha, background=10 * eps0) / nm))
print("normal case, field: surface %.2f, mid-film %.3f MV/cm"
      % (D / eps_b / MVcm, D * field_per_D[n // 2] / MVcm))
print("normal case, layer model: surface field %.2f MV/cm"
      % (eff_layers * mean_field / eps_b / MVcm))
print("normal case, extra voltage per surface: continuum %.4f V, layers %.4f V"
      % (D * excess / 2,
         eff_layers * mean_field * layer_excess * (1 / eps_b - 1 / eps_s)))

# Mobile carriers: squared decay rates x (1/nm^2) of the coupled P-potential modes.
carriers = 1e24
s = carriers * qe**2 / (eps_b * kB * T) * nm**2
slow, fast = np.sort(np.roots([-g * eps_b / nm**2,
                               1 + alpha * eps_b + g * eps_b * s / nm**2,
                               -alpha * eps_b * s]).real)
debye = np.sqrt(eps_s * kB * T / (carriers * qe**2))
assert close(nm / np.sqrt(slow), debye, 0.01)
tail_share = abs((slow - s) / (fast - s))      # zero displacement at the surface
print("carriers %.0e cm^-3: fast length %.4f nm, slow Debye tail %.1f nm"
      % (carriers * 1e-6, 1 / np.sqrt(fast), 1 / np.sqrt(slow)))
print("polarisation amplitude for zero surface D, slow tail/fast part = %.1e" % tail_share)
assert tail_share < 0.01
print("OK")
```

Running it gives:

```
Rough SrTiO3-like film: L = 15.6 nm, cell = 0.39 nm
g = 1.0e-10 J m^3/C^2, beta = 8.0e+09 J m^5/C^4
background permittivity = 5.0 (relative)
Curie constant = 80000 K, Curie temperature = 35 K
T = 80 K: eps_s = 1783, xi_t = 1.255 nm, xi_n = 0.0664 nm
   from solved profiles: xi_t = 1.256 nm, xi_n = 0.0665 nm
T = 300 K: eps_s = 307, xi_t = 0.517 nm, xi_n = 0.0660 nm
   from solved profiles: xi_t = 0.517 nm, xi_n = 0.0661 nm
T = 400 K: eps_s = 224, xi_t = 0.441 nm, xi_n = 0.0658 nm
   from solved profiles: xi_t = 0.441 nm, xi_n = 0.0659 nm
300 K: alpha = 3.741e+08 m/F, 1/eps_b = 2.259e+10 m/F
300 K: length ratio xi_t/xi_n = 7.83
mean field = 0.10 MV/cm, film voltage = 0.156 V
mid-film P: tangential 2.67, normal 1.77 uC/cm2
shorted film, one surface polarised: xi_n = 0.0661 nm
omega_LO/omega_TO from film modes = 7.83
extrapolation length 0.4 nm: P(0)/P_bulk tangential 0.436, normal 0.858
continuum film permittivity: normal 203, tangential 287 (bulk 307)
equivalent oxide thickness: bulk value 0.198 nm, continuum film 0.299 nm
dipole-plane field, own plane: normal -9.034, tangential 4.517 p/(4pi eps0 a^3)
dipole-plane field, next plane: normal 0.327, tangential -0.164 (same unit)
normal minus tangential, all planes = -12.566; own-plane share = 1.078
layer model decay length: tangential 0.529 nm, normal 0.108 nm
deficit 1 cell(s) from clamped plane: tangential 47.83 %, normal 2.7101 %
deficit 2 cell(s) from clamped plane: tangential 22.88 %, normal 0.0734 %
deficit 3 cell(s) from clamped plane: tangential 10.94 %, normal 0.0020 %
layer model: length replacing xi_n in series loss = 0.206 nm
layer model: normal permittivity 118, oxide thickness 0.514 nm
bulk field 0.1 MV/cm: P = 2.63 uC/cm2, xi_t = 0.506 nm, xi_n = 0.0660 nm
bulk field 1.0 MV/cm: P = 16.73 uC/cm2, xi_t = 0.309 nm, xi_n = 0.0650 nm
gradient ratio g_normal/g_tangential needed for equal lengths = 61
xi_n with g_normal five times larger = 0.148 nm
xi_n with background permittivity 10 = 0.093 nm
normal case, field: surface 4.07, mid-film 0.066 MV/cm
normal case, layer model: surface field 2.37 MV/cm
normal case, extra voltage per surface: continuum 0.0264 V, layers 0.0479 V
carriers 1e+18 cm^-3: fast length 0.0660 nm, slow Debye tail 20.9 nm
polarisation amplitude for zero surface D, slow tail/fast part = 6.0e-04
OK
```
